# Pulse shape and exposure in irreversible coating of narrow holes: verification in Python

```python
"""
Result under test: in a narrow hole with Knudsen diffusion and irreversible
Langmuir adsorption, coverage depends on the mouth pressure p0(t) only through
the exposure E = integral of p0 dt. This holds at every moment if gas storage is
negligible, and after the purge even if gas storage is included.

Symbols: d, L hole diameter and depth; beta0 sticking probability on bare wall;
N_s site density; theta coverage; D Knudsen diffusivity; x = depth / L;
u = local dose, theta = 1 - exp(-u); U = dose at the mouth;
h^2 = 3 beta0 (L/d)^2; time-free law: u'' = h^2 (1 - exp(-u)).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp, trapezoid
from scipy.linalg.lapack import dgtsv
from scipy.optimize import brentq

TORR = const.torr
diameter, depth = 100e-9, 5e-6
temperature, mass = 500.0, 72 * const.atomic_mass
beta0, site_density = 0.01, 4e18
exposure = 3e-3                      # Torr s
collision_diameter = 0.6e-9          # rough molecular size
kT = const.k * temperature
mean_speed = np.sqrt(8 * kT / (np.pi * mass))
flux_per_pa = 1 / np.sqrt(2 * np.pi * mass * kT)
diffusivity = diameter * mean_speed / 3
wall_loss = 4 / diameter * beta0 * flux_per_pa * kT      # 1/s on a bare wall
h = np.sqrt(3 * beta0) * depth / diameter
U = beta0 * exposure * TORR * flux_per_pa / site_density
# pressure at which the mean free path equals the hole diameter
collision_pressure = kT / (np.sqrt(2) * np.pi * collision_diameter**2 * diameter)

# --- Knudsen diffusivity from the geometry of wall-to-wall flights ---
m = 800
chi = (np.arange(m) + 0.5) * np.pi / m                   # angle to the hole axis
alpha = -np.pi / 2 + (np.arange(m) + 0.5) * np.pi / m    # angle in cross-section
X, A = np.meshgrid(chi, alpha)
normal, tangent, axial = np.sin(X) * np.cos(A), np.sin(X) * np.sin(A), np.cos(X)
path = diameter * normal / (normal**2 + tangent**2)
weight = normal * np.sin(X) / np.pi * (np.pi / m) ** 2   # cosine emission
mean_square_jump = np.sum(weight * (path * axial) ** 2)
mean_flight_time = np.sum(weight * path) / mean_speed
D_flights = mean_square_jump / (2 * mean_flight_time)
assert abs(np.sum(weight) - 1) < 1e-4
assert abs(D_flights / diffusivity - 1) < 1e-4

# --- quasi-steady model stepped in real time ---
N = 250
x_grid = np.linspace(0, 1, N + 1)


def run_pulse(segments, start=None, desorption=0.0, collisions=False, steps=1000):
    """segments: list of (duration in s, mouth pressure in Torr as function of
    time since the start of the segment). Returns the coverage profile."""
    theta = np.zeros(N + 1) if start is None else start.copy()
    dx = depth / N

    def rate(cov, p_mouth):
        D = diffusivity
        if collisions:
            D = D / (1 + p_mouth / collision_pressure)
        k = D / dx**2
        lower, upper = np.full(N - 1, k), np.full(N - 1, k)
        lower[-1] = 2 * k                                # closed bottom
        diag = -2 * k - wall_loss * (1 - cov[1:])
        rhs = -4 / diameter * site_density * desorption * cov[1:] * kT
        rhs[0] -= k * p_mouth
        p = np.empty(N + 1)
        p[0] = p_mouth
        p[1:] = dgtsv(lower, diag, upper, rhs)[3]
        return (beta0 * (1 - cov) * p * flux_per_pa / site_density
                - desorption * cov)

    for duration, pressure in segments:
        dt = duration / steps
        for j in range(steps):
            pa = pressure(j * dt) * TORR
            pb = pressure((j + 0.5) * dt) * TORR
            pc = pressure((j + 1) * dt) * TORR
            k1 = rate(theta, pa)
            k2 = rate(theta + dt / 2 * k1, pb)
            k3 = rate(theta + dt / 2 * k2, pb)
            k4 = rate(theta + dt * k3, pc)
            theta = theta + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    return theta


def flat(value):
    return lambda t: value


tail_peak = 0.3 / (1 - np.exp(-10.0))
pulses = {
    "rectangle": [(0.03, flat(0.1))],
    "weak long": [(0.3, flat(0.01))],
    "ramp": [(0.03, lambda t: 0.2 * t / 0.03)],
    "bursts": [(0.005, flat(0.3)), (0.05, flat(0.0)), (0.01, flat(0.05)),
               (0.02, flat(0.0)), (0.02, flat(0.05))],
    "exp. tail": [(0.1, lambda t: tail_peak * np.exp(-t / 0.01))],
}
for segs in pulses.values():
    total = sum(quad(f, 0, T)[0] for T, f in segs)
    assert abs(total / exposure - 1) < 1e-8
profiles = {name: run_pulse(segs) for name, segs in pulses.items()}


# --- time-free boundary-value problem ---
def dose_profile(U_mouth, mouth=0.0, bottom=0.0):
    """mouth: entrance resistance as a length / L; bottom: uptake by the base."""
    def cover(u):
        return -np.expm1(-np.maximum(u, -5))

    def equations(x, y):
        return np.vstack((y[1], h**2 * cover(y[0])))

    def ends(ya, yb):
        return np.array([ya[0] - mouth * ya[1] - U_mouth,
                         yb[1] + bottom * cover(yb[0])])

    x = np.linspace(0, 1, 201)
    front = np.sqrt(2 * U_mouth) / h
    shape = np.maximum(1 - x / front, 0)
    guess = np.vstack((U_mouth * shape**2, -2 * U_mouth / front * shape))
    sol = solve_bvp(equations, ends, x, guess, tol=1e-7, max_nodes=20000)
    assert sol.success
    return sol.sol


fine = np.linspace(0, 1, 4001)


def summary(sol):
    """mean coverage and depth of half coverage in micrometres"""
    mean = trapezoid(1 - np.exp(-sol(fine)[0]), fine)
    half = brentq(lambda x: sol(x)[0] - np.log(2), 0, 1)
    return mean, half * depth * 1e6


reference = dose_profile(U)
theta_ref = 1 - np.exp(-reference(x_grid)[0])
stack = np.array(list(profiles.values()))
shape_spread = np.max(np.ptp(stack, axis=0))
law_error = np.max(np.abs(stack - theta_ref))
assert shape_spread < 2e-5           # time-stepping error only
assert law_error < 2e-3              # depth-grid error

# coverage during the pulse at half of the exposure, reached at two speeds
half_ref = 1 - np.exp(-dose_profile(U / 2)(x_grid)[0])
half_slow = run_pulse([(0.015, flat(0.1))])
half_fast = run_pulse(pulses["bursts"][:1])
assert np.max(np.abs(half_slow - half_fast)) < 2e-5
assert np.max(np.abs(half_slow - half_ref)) < 2e-3

# a non-uniform initial coverage does not spoil the rule
initial = 0.5 * x_grid**2
start_a = run_pulse(pulses["ramp"], start=initial)
start_b = run_pulse(pulses["bursts"], start=initial)
start_spread = np.max(np.abs(start_a - start_b))
assert start_spread < 2e-5
assert np.max(np.abs(start_a - theta_ref)) > 0.01

# mean coverage from the first integral
mean_ref, half_depth_ref = summary(reference)
u_bottom = float(reference(1.0)[0])
mean_formula = np.sqrt(2 * (U - u_bottom + np.exp(-U) - np.exp(-u_bottom))) / h
mean_simple = np.sqrt(2 * (U - 1)) / h
assert abs(mean_formula - mean_ref) < 1e-4
assert abs(mean_simple / mean_ref - 1) < 2e-3

# --- gas storage included; sparse sites make it visible ---
sparse_factor = 1e-3
sparse_sites = site_density * sparse_factor
M = 150
x_sparse = np.linspace(0, 1, M + 1)


def run_with_storage(duration, pressure, purge=4e-5):
    dx = depth / M
    y = np.zeros(2 * (M + 1))        # pressure (Torr) and coverage interleaved
    records = []
    for T, p_mouth in ((duration, pressure), (purge, 0.0)):
        def rhs(t, y, p_mouth=p_mouth):
            p, cov = y[0::2].copy(), y[1::2]
            p[0] = p_mouth
            out = np.zeros_like(y)
            lap = np.empty(M)
            lap[:-1] = p[:-2] - 2 * p[1:-1] + p[2:]
            lap[-1] = 2 * (p[-2] - p[-1])
            out[2::2] = (diffusivity * lap / dx**2
                         - wall_loss * (1 - cov[1:]) * p[1:])
            out[1::2] = beta0 * (1 - cov) * p * TORR * flux_per_pa / sparse_sites
            return out
        sol = solve_ivp(rhs, (0, T), y, method="LSODA", rtol=1e-8, atol=1e-10,
                        lband=2, uband=2)
        assert sol.success
        y = sol.y[:, -1].copy()
        y[0] = p_mouth
        gas = trapezoid(y[0::2], x_sparse) * TORR / kT * diameter / 4 / sparse_sites
        records.append((y[1::2].copy(), gas))
    return records


fast = run_with_storage(3e-6, 1.0)
slow = run_with_storage(3e-5, 0.1)
end_fast, end_slow = (trapezoid(r[0][0], x_sparse) for r in (fast, slow))
final_fast, final_slow = (trapezoid(r[1][0], x_sparse) for r in (fast, slow))
storage_spread = np.max(np.abs(fast[1][0] - slow[1][0]))
sparse_ref = 1 - np.exp(-reference(x_sparse)[0])
assert abs(end_fast - end_slow) > 0.005          # shape matters while gas remains
assert storage_spread < 2e-5                     # and not after the purge
assert np.max(np.abs(fast[1][0] - sparse_ref)) < 2e-3
assert fast[1][1] < 1e-6 and slow[1][1] < 1e-6   # hole is empty again

# --- controls in which the rule must break ---
k_des = 1.0
des_short = run_pulse([(0.03, flat(0.1)), (0.27, flat(0.0))], desorption=k_des)
des_long = run_pulse(pulses["weak long"], desorption=k_des)
desorption_spread = np.max(np.abs(des_short - des_long))
assert desorption_spread > 0.05
col_burst = run_pulse(pulses["bursts"], collisions=True)
col_long = run_pulse(pulses["weak long"], collisions=True)
collision_spread = abs(trapezoid(col_burst - col_long, x_grid))
ideal_spread = abs(trapezoid(profiles["bursts"] - profiles["weak long"], x_grid))
assert 5 * ideal_spread < collision_spread < 1e-3

# --- sizes of neglected effects ---
half_mouth = summary(dose_profile(U, mouth=2 * diameter / (3 * depth)))[1]
half_bottom = summary(dose_profile(U, bottom=3 * beta0 * depth / (4 * diameter)))[1]
peak = 0.3
gas_per_site = peak * TORR / kT * diameter / (4 * site_density)
film = 0.1e-9                        # rough growth in one cycle

print(f"hole: diameter {diameter*1e9:.0f} nm, depth {depth*1e6:.1f} um")
print(f"temperature {temperature:.0f} K, mass {mass/const.atomic_mass:.0f} u")
print(f"beta0 {beta0}, sites {site_density*1e-18:.1f} per nm2")
print(f"exposure {exposure*1e3:.2f} mTorr s = {exposure*TORR:.3f} Pa s")
print(f"mean speed {mean_speed:.1f} m/s")
print(f"mean square jump / d^2: {mean_square_jump/diameter**2:.5f}")
print(f"D: formula {diffusivity*1e4:.4f}, flights {D_flights*1e4:.4f} cm2/s")
print(f"h^2 = {h**2:.2f}, h = {h:.3f}, mouth dose U = {U:.3f}")
print(f"front width scale L/h = {depth/h*1e6:.3f} um")
print("pulse: length ms, peak Torr, mean coverage, half-coverage depth um")
for name, segs in pulses.items():
    length = sum(T for T, f in segs) * 1e3
    top = max(max(f(0.0), f(T)) for T, f in segs)
    cov = profiles[name]
    half = np.interp(0.5, cov[::-1], x_grid[::-1]) * depth * 1e6
    print(f"  {name:10s} {length:6.1f} {top:6.3f} {trapezoid(cov, x_grid):.5f} {half:.4f}")
print(f"largest coverage difference between pulses {shape_spread:.1e}")
print(f"largest difference from time-free law {law_error:.1e}")
print(f"same, between pulses, non-uniform start {start_spread:.1e}")
print("time-free law, coverage at depth:")
for z in (1, 2, 2.5, 3, 4, 5):
    print(f"  {z:.1f} um: {1-np.exp(-float(reference(z*1e-6/depth)[0])):.4f}")
print("exposure mTorr s, mean coverage, half-coverage depth um")
for factor in (0.5, 1, 2):
    mean, half = summary(dose_profile(factor * U))
    print(f"  {factor*exposure*1e3:.2f} {mean:.4f} {half:.3f}")
print(f"bottom dose u_L {u_bottom:.4f}")
print(f"mean coverage: first integral {mean_formula:.5f}, simple {mean_simple:.5f}")
print(f"sparse sites {sparse_sites*1e-18:.4f} per nm2, {exposure*sparse_factor*1e6:.2f} uTorr s")
print(f"  3 us at 1 Torr: mean at pulse end {end_fast:.4f}, after purge {final_fast:.5f}")
print(f"  30 us at 0.1 Torr: mean at pulse end {end_slow:.4f}, after purge {final_slow:.5f}")
print(f"  gas per site at pulse end: {fast[0][1]:.4f} and {slow[0][1]:.4f}")
print(f"  largest difference after purge {storage_spread:.1e}")
print(f"desorption {k_des:.1f} per s, both read at 300 ms, rectangle / weak long:")
print(f"  mouth coverage {des_short[0]:.4f} / {des_long[0]:.4f}")
print(f"  mean coverage {trapezoid(des_short, x_grid):.4f} / {trapezoid(des_long, x_grid):.4f}")
print(f"  largest coverage difference {desorption_spread:.3f}")
print(f"diffusion time L^2/D {depth**2/diffusivity*1e6:.2f} us")
print(f"gas per site at {peak} Torr {gas_per_site:.1e}")
print(f"mean free path / diameter at {peak} Torr {collision_pressure/(peak*TORR):.0f}")
print(f"collisions: mean coverage, bursts vs weak long, differs {collision_spread:.1e}")
print(f"half depth: plain {half_depth_ref:.3f}, mouth resistance {half_mouth:.3f} um")
print(f"half depth with adsorbing bottom {half_bottom:.4f} um")
print(f"bottom area / side area {diameter/(4*depth):.4f}")
print(f"narrowing by a {film*1e9:.1f} nm film {2*film/diameter*100:.2f} %")
print("checks complete")
```

Output:

```
hole: diameter 100 nm, depth 5.0 um
temperature 500 K, mass 72 u
beta0 0.01, sites 4.0 per nm2
exposure 3.00 mTorr s = 0.400 Pa s
mean speed 383.4 m/s
mean square jump / d^2: 0.66667
D: formula 0.1278, flights 0.1278 cm2/s
h^2 = 75.00, h = 8.660, mouth dose U = 13.885
front width scale L/h = 0.577 um
pulse: length ms, peak Torr, mean coverage, half-coverage depth um
  rectangle    30.0  0.100 0.58617 2.8388
  weak long   300.0  0.010 0.58617 2.8388
  ramp         30.0  0.200 0.58617 2.8388
  bursts      105.0  0.300 0.58617 2.8388
  exp. tail   100.0  0.300 0.58617 2.8388
largest coverage difference between pulses 6.2e-11
largest difference from time-free law 6.1e-06
same, between pulses, non-uniform start 5.2e-12
time-free law, coverage at depth:
  1.0 um: 0.9986
  2.0 um: 0.8977
  2.5 um: 0.6846
  3.0 um: 0.4163
  4.0 um: 0.1004
  5.0 um: 0.0363
exposure mTorr s, mean coverage, half-coverage depth um
  1.50 0.3981 1.898
  3.00 0.5862 2.839
  6.00 0.8439 4.213
bottom dose u_L 0.0370
mean coverage: first integral 0.58617, simple 0.58618
sparse sites 0.0040 per nm2, 3.00 uTorr s
  3 us at 1 Torr: mean at pulse end 0.5726, after purge 0.58617
  30 us at 0.1 Torr: mean at pulse end 0.5848, after purge 0.58617
  gas per site at pulse end: 0.0371 and 0.0038
  largest difference after purge 9.8e-09
desorption 1.0 per s, both read at 300 ms, rectangle / weak long:
  mouth coverage 0.7617 / 0.9789
  mean coverage 0.5252 / 0.5757
  largest coverage difference 0.217
diffusion time L^2/D 1.96 us
gas per site at 0.3 Torr 3.6e-05
mean free path / diameter at 0.3 Torr 1079
collisions: mean coverage, bursts vs weak long, differs 1.5e-04
half depth: plain 2.839, mouth resistance 2.773 um
half depth with adsorbing bottom 2.8388 um
bottom area / side area 0.0050
narrowing by a 0.1 nm film 0.20 %
checks complete
```
